# Why removing drain injection doubles the source Fermi energy: test program

```python
"""
Result under test: at T = 0 and fixed density n at the barrier top of a
ballistic transistor (one parabolic 2D subband), removing drain injection
doubles the source Fermi energy mu_S measured from the subband edge.
  E0  = n/D : Fermi energy with equal source and drain injection
  D   = m/(pi hbar^2) : density of states, spin included, one valley
  V   = drain bias; the drain Fermi energy is mu_S - qV
Energies are in eV and lengths in nm inside the program.
The tests list the k states of a finite box and fill them one by one.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

q = const.e
# ---------- rough typical inputs for an InGaAs quantum-well transistor ------
mass_ratio = 0.05
density = 0.01            # nm^-2, equal to 1e12 cm^-2
drain_bias = 0.5          # V
well_width = 10.0         # nm
band_offset = 0.5         # eV
alpha = 1.0               # 1/eV, nonparabolicity
backscatter = 0.1         # reflected fraction
gate_cap_uF = 1.5         # uF/cm^2
barrier_drop = 0.05       # eV, fall of the barrier at the distance below
barrier_distance = 10.0   # nm
temperature = 300.0       # K

kT = const.k * temperature / q
h2m = const.hbar**2 / (2 * mass_ratio * const.m_e) / q * 1e18  # eV nm^2
D = 1 / (2 * np.pi * h2m)                                    # 1/(eV nm^2)
E0 = density / D


def source_level(qV):
    """Derived bias law at fixed density and zero temperature."""
    return E0 + min(qV, 2 * E0) / 2


# ---------- explicit list of states in a square box ------------------------
box = 2000.0
orbitals = int(round(density * box**2 / 2))    # two spins per orbital
index = np.arange(-260, 260) + 0.5
kx, ky = np.meshgrid(2 * np.pi * index / box, 2 * np.pi * index / box)
energy = (h2m * (kx**2 + ky**2)).ravel()
forward = (kx > 0).ravel()
NO_DRAIN = 1e6                                 # eV, empties the drain side


def fill(levels, moves_forward, qV):
    """Source Fermi energy found by filling states in order."""
    cost = np.where(moves_forward, levels, levels + qV)
    return np.partition(cost, orbitals - 1)[orbitals - 1]


counted_eq = fill(energy, forward, 0.0)
counted_source = fill(energy, forward, NO_DRAIN)
assert abs(counted_eq / E0 - 1) < 3e-3
assert abs(counted_source / counted_eq - 2) < 6e-3
bias_list = [0.0, 0.025, 0.05, 0.075, 0.1, drain_bias]
for bias in bias_list:
    assert abs(fill(energy, forward, bias) / source_level(bias) - 1) < 3e-3

# tilted elliptical mass: direction is set by velocity, not by kx
a, b, c = 0.6, 0.3, 1.4
tilted = (h2m * (a * kx**2 + 2 * b * kx * ky + c * ky**2)).ravel()
tilted_forward = (a * kx + b * ky > 0).ravel()
tilted_eq = fill(tilted, tilted_forward, 0.0)
tilted_source = fill(tilted, tilted_forward, NO_DRAIN)
assert abs(tilted_eq / (E0 * np.sqrt(a * c - b * b)) - 1) < 3e-3
assert abs(tilted_source / tilted_eq - 2) < 6e-3

# ---------- nonparabolic band: eps (1 + alpha eps) = hbar^2 k^2 / 2m --------
def nonparabolic(e):
    return (np.sqrt(1 + 4 * alpha * e) - 1) / (2 * alpha)


np_eq, np_source = nonparabolic(E0), nonparabolic(2 * E0)
bent = nonparabolic(energy)
# independent check: the counted levels must satisfy the dispersion relation
for level, target in ((fill(bent, forward, 0.0), E0),
                      (fill(bent, forward, NO_DRAIN), 2 * E0)):
    assert abs(level * (1 + alpha * level) / target - 1) < 3e-3

# ---------- backscattering: backward states filled to a fraction r ---------
scatter_ratio = 2 / (1 + backscatter)
order = np.argsort(energy)
weights = np.where(forward[order], 1.0, backscatter)
position = np.searchsorted(np.cumsum(weights), orbitals)
assert abs(energy[order][position] / E0 / scatter_ratio - 1) < 4e-3

# ---------- fixed gate voltage instead of fixed density --------------------
cap = gate_cap_uF * 1e-2 / q * 1e-18            # electrons per V nm^2
quantum_cap_uF = q * D * 1e18 * 1e2             # uF/cm^2
x = cap / D
gate_ratio = 2 * (1 + x) / (1 + 2 * x)
gate_density = D * gate_ratio * E0 / 2
sorted_forward = np.sort(energy[forward])
held = 2 * np.arange(1, sorted_forward.size + 1) / box**2
allowed = density - cap * (sorted_forward - E0)
balance = sorted_forward[np.argmax(held >= allowed)]
assert abs(balance / E0 / gate_ratio - 1) < 4e-3

# ---------- finite well: spacing of the two lowest subbands ----------------
z0 = well_width / 2 * np.sqrt(band_offset / h2m)
z1 = brentq(lambda z: np.cos(z) - z / z0, 0, np.pi / 2)
z2 = brentq(lambda z: np.sin(z) - z / z0, np.pi / 2, np.pi)
well_levels = h2m * (2 * np.array([z1, z2]) / well_width)**2
gap = well_levels[1] - well_levels[0]
step = 0.02
grid = np.arange(-1000, 1000) * step + step / 2
potential = np.where(np.abs(grid) < well_width / 2, 0.0, band_offset)
numeric_levels = eigh_tridiagonal(
    potential + 2 * h2m / step**2, np.full(grid.size - 1, -h2m / step**2),
    eigvals_only=True, select='i', select_range=(0, 1))
assert np.allclose(numeric_levels, well_levels, rtol=5e-3)
assert gap > 2 * E0                            # second subband empty at T = 0

# ---------- room temperature, one and two subbands -------------------------
hot_eq = kT * np.log(np.expm1(E0 / kT))
hot_source = kT * np.log(np.expm1(2 * E0 / kT))


def two_band_level(share):
    def excess(mu):
        total = np.logaddexp(0, mu / kT) + np.logaddexp(0, (mu - gap) / kT)
        return share * D * kT * total - density
    return brentq(excess, -0.3, 0.4)


def summed_level(states, second):
    def excess(mu):
        total = np.sum(1 / (1 + np.exp((states - mu) / kT)))
        if second:
            total += np.sum(1 / (1 + np.exp((states + gap - mu) / kT)))
        return total - orbitals
    return brentq(excess, -0.3, 0.4, xtol=1e-8)


two_eq, two_source = two_band_level(1.0), two_band_level(0.5)
second_share = (0.5 * D * kT * np.logaddexp(0, (two_source - gap) / kT)
                / density)
for second, eq_value, source_value in ((False, hot_eq, hot_source),
                                       (True, two_eq, two_source)):
    assert abs(summed_level(energy, second) - eq_value) < 2e-4
    assert abs(summed_level(energy[forward], second) - source_value) < 2e-4
# drain electrons left at the example's bias and 300 K
drain_share = (0.5 * D * kT * np.log1p(np.exp((hot_source - drain_bias) / kT))
               / density)
assert drain_share < 1e-4

# ---------- tunnelling through an inverted parabolic barrier ---------------
hbar_omega = np.sqrt(2 * h2m * 2 * barrier_drop / barrier_distance**2)


def transmission(e):
    return 1 / (1 + np.exp(-2 * np.pi * e / hbar_omega))


def integrated_transmission(eps):
    """Schroedinger equation psi'' = -(s^2 + 2 eps) psi, eps = E/hbar omega."""
    far = 12.0
    k = np.sqrt(far**2 + 2 * eps)
    slope = far / k
    psi = 1 / np.sqrt(k) + 0j
    start = [psi, (1j * k - slope / (2 * k)) * psi]
    run = solve_ivp(lambda s, y: [y[1], -(s * s + 2 * eps) * y[0]],
                    (far, -far), start, rtol=1e-8, atol=1e-10)
    psi, dpsi = run.y[:, -1]
    incident = np.sqrt(k) * (dpsi - slope / (2 * k) * psi
                             + 1j * k * psi) / (2j * k)
    return 1 / abs(incident)**2


for eps in (-0.3, 0.0, 0.3):
    assert abs(integrated_transmission(eps)
               - transmission(eps * hbar_omega)) < 2e-3

mu = 2 * E0
below = quad(lambda e: transmission(e) * np.sqrt(mu - e), -barrier_drop, 0)[0]
above = quad(lambda e: transmission(e) * np.sqrt(mu - e), 0, mu)[0]
tunnel_share = below / (below + above)
points = 1500
width = (mu + barrier_drop) / points
ex = -barrier_drop + (np.arange(points) + 0.5) * width
k_side = ((np.arange(points) + 0.5) / points
          * np.sqrt((mu + barrier_drop) / h2m))
occupied = ex[:, None] + h2m * k_side[None, :]**2 < mu
flow = transmission(ex) * occupied.sum(axis=1)
assert abs(flow[ex < 0].sum() / flow.sum() / tunnel_share - 1) < 0.02

# ---------- printed results ------------------------------------------------
print(f"in-plane mass: {mass_ratio:.3f} m0")
print(f"density: {density * 1e14:.2e} cm^-2")
print(f"density of states D: {D * 1e14:.3e} cm^-2 eV^-1")
print(f"E0, both injections: {E0 * 1e3:.2f} meV")
print(f"mu_S, source only: {source_level(drain_bias) * 1e3:.2f} meV")
print(f"bias that ends drain injection: {2 * E0 * 1e3:.2f} mV")
print(f"Fermi wavevector, both: {np.sqrt(E0 / h2m):.4f} nm^-1")
print(f"Fermi wavevector, source only: {np.sqrt(2 * E0 / h2m):.4f} nm^-1")
print(f"state count, both: {counted_eq * 1e3:.2f} meV")
print(f"state count, source only: {counted_source * 1e3:.2f} meV")
print(f"state count, ratio: {counted_source / counted_eq:.4f}")
print(f"state count, tilted mass, ratio: {tilted_source / tilted_eq:.4f}")
for bias in bias_list:
    level = source_level(bias)
    print(f"V = {bias * 1e3:.0f} mV: mu_S = {level * 1e3:.2f} meV, "
          f"mu_D = {(level - bias) * 1e3:.2f} meV")
print(f"gate rise for fixed density: {E0 * 1e3:.2f} mV")
print(f"gate capacitance: {gate_cap_uF:.2f} uF/cm^2")
print(f"quantum capacitance q^2 D: {quantum_cap_uF:.2f} uF/cm^2")
print(f"capacitance ratio x: {x:.3f}")
print(f"fixed gate voltage, ratio: {gate_ratio:.3f}")
print(f"fixed gate voltage, density: {gate_density * 1e14:.3e} cm^-2")
print(f"temperature: {temperature:.0f} K, kT = {kT * 1e3:.2f} meV")
print(f"300 K, both: {hot_eq * 1e3:.2f} meV")
print(f"300 K, source only: {hot_source * 1e3:.2f} meV")
print(f"300 K, ratio: {hot_source / hot_eq:.3f}")
print(f"300 K, drain share of density at 0.5 V: {drain_share:.1e}")
print(f"nonparabolicity alpha: {alpha:.2f} eV^-1")
print(f"nonparabolic, both: {np_eq * 1e3:.2f} meV")
print(f"nonparabolic, source only: {np_source * 1e3:.2f} meV")
print(f"nonparabolic, ratio: {np_source / np_eq:.3f}")
print(f"backscattered fraction: {backscatter:.2f}")
print(f"backscattering, ratio: {scatter_ratio:.3f}")
print(f"well width: {well_width:.1f} nm, offset: {band_offset:.2f} eV")
print(f"subband spacing: {gap * 1e3:.1f} meV")
print(f"300 K, two subbands, both: {two_eq * 1e3:.2f} meV")
print(f"300 K, two subbands, source only: {two_source * 1e3:.2f} meV")
print(f"300 K, two subbands, ratio: {two_source / two_eq:.3f}")
print(f"second-subband share, source only: {second_share * 100:.2f} %")
print(f"barrier falls {barrier_drop * 1e3:.0f} meV "
      f"in {barrier_distance:.0f} nm")
print(f"barrier energy hbar omega: {hbar_omega * 1e3:.1f} meV")
print(f"tunnelling share of current at T = 0: {tunnel_share * 100:.1f} %")
print("success")
```

It prints:

```
in-plane mass: 0.050 m0
density: 1.00e+12 cm^-2
density of states D: 2.089e+13 cm^-2 eV^-1
E0, both injections: 47.88 meV
mu_S, source only: 95.76 meV
bias that ends drain injection: 95.76 mV
Fermi wavevector, both: 0.2507 nm^-1
Fermi wavevector, source only: 0.3545 nm^-1
state count, both: 47.85 meV
state count, source only: 95.73 meV
state count, ratio: 2.0006
state count, tilted mass, ratio: 1.9984
V = 0 mV: mu_S = 47.88 meV, mu_D = 47.88 meV
V = 25 mV: mu_S = 60.38 meV, mu_D = 35.38 meV
V = 50 mV: mu_S = 72.88 meV, mu_D = 22.88 meV
V = 75 mV: mu_S = 85.38 meV, mu_D = 10.38 meV
V = 100 mV: mu_S = 95.76 meV, mu_D = -4.24 meV
V = 500 mV: mu_S = 95.76 meV, mu_D = -404.24 meV
gate rise for fixed density: 47.88 mV
gate capacitance: 1.50 uF/cm^2
quantum capacitance q^2 D: 3.35 uF/cm^2
capacitance ratio x: 0.448
fixed gate voltage, ratio: 1.527
fixed gate voltage, density: 7.636e+11 cm^-2
temperature: 300 K, kT = 25.85 meV
300 K, both: 43.46 meV
300 K, source only: 95.11 meV
300 K, ratio: 2.188
300 K, drain share of density at 0.5 V: 4.3e-08
nonparabolicity alpha: 1.00 eV^-1
nonparabolic, both: 45.78 meV
nonparabolic, source only: 88.01 meV
nonparabolic, ratio: 1.922
backscattered fraction: 0.10
backscattering, ratio: 1.818
well width: 10.0 nm, offset: 0.50 eV
subband spacing: 139.7 meV
300 K, two subbands, both: 42.75 meV
300 K, two subbands, source only: 91.31 meV
300 K, two subbands, ratio: 2.136
second-subband share, source only: 3.86 %
barrier falls 50 meV in 10 nm
barrier energy hbar omega: 39.0 meV
tunnelling share of current at T = 0: 7.0 %
success
```
